# Charged sheets at dielectric interfaces: finite-volume electrostatics and mesh choice

## What fixes the form of the answer

A sheet charge density $\sigma$ has the dimension of charge per area, and so does the displacement $D$. Dimensions therefore allow the change of normal displacement across a sheet to be $a\sigma$, with $a$ a pure number. They do not exclude a dependence on the ratio of the two permittivities or on the displacement itself; Gauss's law removes that freedom.

Let the sheet lie at $z=0$, with free charge $\sigma(x)$ and $\nabla\cdot\mathbf D=\rho$. Apply Gauss's law to a pillbox of small area $S$ and height $2\eta$. Its side walls carry a flux proportional to $\eta$, which vanishes as $\eta\to0$. The two faces leave $S[D_z(0^+)-D_z(0^-)]=S\sigma$, hence

$$D_z(0^+)-D_z(0^-)=\sigma(x),\qquad \phi(0^+)=\phi(0^-).$$

So $a=1$ whatever the permittivities. The potential is continuous because the field is finite on both sides, and a finite field integrated over a vanishing distance gives no step.

This guide concerns the setting in which a program places a fixed planar charge between dielectrics and electrodes, as in a gated two-dimensional channel. The user supplies the charge, the permittivities, the electrode potentials and a mesh. The questions are how to place the mesh, how to read the jump from the result, and when a fixed charge is the right model.

## Conventions and the discrete equations

The dielectrics are linear, static and isotropic, with $\mathbf D=-\epsilon_0\epsilon\nabla\phi$. The lower one has permittivity $\epsilon_b$ and thickness $t_b$, the upper one $\epsilon_t$ and $t_t$. Metal gates hold the outer faces at $\phi_b$ and $\phi_t$. Nothing varies along $y$. The lateral domain is $0<x<X$, with no flux through its ends. Charge is counted in units of $e$, lengths in nm and potentials in V, so $D$ is in $e/\mathrm{nm}^2$.

Take mesh lines $x_i$ and $z_j$, with spacings $a_i=x_{i+1}-x_i$ and $h_j=z_{j+1}-z_j$. One line must coincide with the sheet. The permittivity $\epsilon_j$ is constant between $z_j$ and $z_{j+1}$. Each node owns a control cell whose faces lie midway to its neighbours. The cell width is $w_i=(a_{i-1}+a_i)/2$, with the missing term dropped at an end.

The flux through the upper face is its width times the normal displacement, $\epsilon_0w_i\epsilon_j(\phi_{i,j}-\phi_{i,j+1})/h_j$. A side face has height $h_{j-1}/2$ in one interval and $h_j/2$ in the next. These two parts conduct in parallel, so their permittivities add with weights:

$$c_j=\tfrac12(\epsilon_{j-1}h_{j-1}+\epsilon_jh_j).$$

Setting the total outflow equal to the enclosed charge $q_{i,j}$ gives

$$\epsilon_0w_i\left[\epsilon_j\frac{\phi_{i,j}-\phi_{i,j+1}}{h_j}+\epsilon_{j-1}\frac{\phi_{i,j}-\phi_{i,j-1}}{h_{j-1}}\right]$$
$$+\,\epsilon_0c_j\left[\frac{\phi_{i,j}-\phi_{i+1,j}}{a_i}+\frac{\phi_{i,j}-\phi_{i-1,j}}{a_{i-1}}\right]=q_{i,j}.$$

At a lateral end the missing flux is omitted. The charge $q_{i,j}$ is zero off the sheet. On it, $q$ is the integral of $\sigma$ over the cell width. For $\sigma=\sigma_0+\sigma_1\cos kx$, with cell faces at $x_{i\pm1/2}$,

$$q_i=\sigma_0w_i+\frac{\sigma_1}{k}\left(\sin kx_{i+1/2}-\sin kx_{i-1/2}\right).$$

No sheet thickness enters, and no division by a cell height is needed.

For assembly, let $K(g)$ be the matrix of a chain of conductances: $(Ku)_i=g_i(u_i-u_{i+1})+g_{i-1}(u_i-u_{i-1})$. With $j$ running fastest in the list of unknowns, the equations are $A\phi=q$, where

$$A=\epsilon_0\left[K(1/a)\otimes\mathrm{diag}(c)+\mathrm{diag}(w)\otimes K(\epsilon/h)\right].$$

The algorithm has four steps:

1. Build $A$ and the sheet charges $q$.
2. Insert the known gate potentials and move their contributions to the right-hand side.
3. Solve the rows of the remaining nodes.
4. Multiply the full $A$ by the full potential. The rows of the gate nodes now return the gate charges, since a half cell at a metal surface has no flux through its metal side.

The solution is unique. Multiplying $A\phi$ by $\phi^T$ gives a sum of positive conductances times squared potential differences. If two solutions shared the same gates and charges, this sum would vanish for their difference, which would then be constant, and zero because it is zero at the gates.

## Conservation is a weaker statement than accuracy

Sum the discrete equations over any block of cells. Each internal face appears twice, with opposite signs, and cancels. What remains is the flux through the outer faces of the block, equal to the enclosed charge. This discrete Gauss law holds on any such mesh, however coarse, up to rounding and the residual of the linear solve.

On a random mesh of 24 by 27 intervals, with largest-to-smallest spacing ratios of 9.5 in $x$ and 15.1 in $z$, a block containing part of the sheet satisfied it to $4\times10^{-15}\ e/\mathrm{nm}$. Gates plus sheet summed to zero within $2\times10^{-14}\ e/\mathrm{nm}$. Such a result confirms that internal fluxes cancel and that the linear system was solved. It does not show that the conductances are right, since a matrix with wrong ones can conserve charge equally well, nor that the mesh resolves the field.

The same sum settles another choice of boundary. If no electrode fixes a potential and no flux leaves the domain, all rows add to zero on the left. A solution then requires $\sum q=0$, and the potential is fixed up to a constant. With gates at fixed potential, the gates supply the balancing charge.

A uniform sheet is a special case. Its potential is linear in each layer, and a difference quotient of a linear function is its slope. Lateral fluxes vanish. The true nodal values therefore satisfy the discrete equations, and by uniqueness they are the computed ones. On the random mesh the largest deviation was $1.3\times10^{-14}$ V. A uniform sheet thus cannot reveal a discretization error; a varying one is needed.

## A varying sheet with a known answer

By linearity, treat the mean and the cosine separately. For the mean, define $C_t=\epsilon_0\epsilon_t/t_t$ and $C_b=\epsilon_0\epsilon_b/t_b$. The displacement above is $C_t(\phi_0-\phi_t)$ and that below is $-C_b(\phi_0-\phi_b)$. Their difference must be $\sigma_0$:

$$C_t(\phi_0-\phi_t)+C_b(\phi_0-\phi_b)=\sigma_0
\;\Rightarrow\;
\phi_0=\frac{C_t\phi_t+C_b\phi_b+\sigma_0}{C_t+C_b}.$$

For the cosine part write $\phi=f(z)\cos kx$. Laplace's equation gives $f''=k^2f$, and $f$ vanishes at both gates. Above the sheet this means $f=\phi_1\sinh[k(t_t-z)]/\sinh kt_t$; below, $f=\phi_1\sinh[k(t_b+z)]/\sinh kt_b$. The slopes at the sheet are $-k\phi_1\coth kt_t$ and $+k\phi_1\coth kt_b$. The jump condition becomes $Y\phi_1=\sigma_1$, with

$$Y=\epsilon_0k\left(\epsilon_t\coth kt_t+\epsilon_b\coth kt_b\right).$$

For long waves, $\coth kt\to1/(kt)$ and $Y\to C_t+C_b$: the gates respond as local capacitors. For short waves, $\coth kt\to1$ and $Y\to\epsilon_0k(\epsilon_t+\epsilon_b)$: the gates no longer matter.

## Why smooth grading gives second order

Let $x$ and $z$ be smooth functions of an index variable with step $\delta$ in each layer. Insert the true potential into the discrete equations and call the mismatch $r_{i,j}$.

- A difference quotient at a midpoint has error $h^2f'''/24$ at leading order. Inside a layer this varies smoothly, so its difference across a cell is of order $\delta^3$.
- A face flux uses the value on the node line instead of the mean over the face. The face centre is displaced by $(a_i-a_{i-1})/4$, which is of order $\delta^2$ on a graded mesh. At the lateral ends the displacement is of order $\delta$, but mirror symmetry makes the slope vanish there.
- In the sheet row, the flux errors above and below are each of order $\delta^2$ and need not cancel, because the spacing and the derivatives change abruptly there. The half cells have height of order $\delta$, and using nodal lateral fields costs a further factor $\delta$. Together these act as a spurious sheet charge density of order $\delta^2$.

Added along a column, the mismatch per width, $\sum_j|r_{i,j}|/w_i$, is therefore at most some $R$ of order $\delta^2$.

It remains to bound the potential error $e_{i,j}$, which vanishes at the gates. Let $M_i$ be its largest magnitude in column $i$, and $H=t_t+t_b$. The Cauchy–Schwarz inequality gives $M_i^2\le H\sum_j(e_{i,j+1}-e_{i,j})^2/h_j$. Keeping just the vertical terms of $e^TAe=e^Tr$, up to the sign convention of $r$,

$$\frac{\epsilon_0\epsilon_{\min}}{H}\sum_iw_iM_i^2\le\sum_iw_iM_iR\le R\sqrt X\Big(\sum_iw_iM_i^2\Big)^{1/2}.$$

Division by the last root gives $(\sum_iw_iM_i^2/X)^{1/2}\le HR/(\epsilon_0\epsilon_{\min})$, so the error, taken as an rms over columns, is of order $\delta^2$. This argument does not cover abrupt changes of spacing inside a layer. It also assumes a smooth $\sigma$ with zero slope at the lateral ends. On the graded meshes used below, a step in $\sigma$ lowers the largest potential error to first order, and a linear $\sigma$ lowers the largest error of the three-point jump of the next section to first order.

## Reading the jump

The obvious estimate subtracts the displacements on the two faces next to the sheet. With spacings $h_+$ above and $h_-$ below,

$$J_{\rm bare}=\epsilon_0\left[\epsilon_t\frac{\phi_{\rm s}-\phi_+}{h_+}+\epsilon_b\frac{\phi_{\rm s}-\phi_-}{h_-}\right].$$

These faces are half a spacing away from the sheet, and flux escapes sideways in between. Divide the sheet row by $w_i$. The lateral term tends to $-\epsilon_0c\,\partial_x^2\phi=\epsilon_0ck^2\phi_1\cos kx$, with $c=(\epsilon_th_++\epsilon_bh_-)/2$. Therefore, at leading order,

$$J_{\rm bare}-\sigma=-\tfrac12\epsilon_0k^2\phi_1(\epsilon_th_++\epsilon_bh_-)\cos kx.$$

The error is of first order even though the potential is of second order. Adding back the lateral outflow would return the cell average of $\sigma$, but that merely restates the equation just solved.

An independent reading uses one-sided derivatives. Let $u_0,u_1,u_2$ be potentials at distances $0,h,L$ from the sheet. By Taylor expansion, $(u_1-u_0)/h=u'+hu''/2+h^2u'''/6$, and likewise for $L$. Multiply the first by $L$, the second by $h$, and subtract. The $u''$ terms cancel:

$$\frac{1}{L-h}\left[L\frac{u_1-u_0}{h}-h\frac{u_2-u_0}{L}\right]=u'-\frac{hL}{6}u'''+\dots$$

With derivatives pointing away from the sheet on each side, $J=-\epsilon_0(\epsilon_tu'_{\rm above}+\epsilon_bu'_{\rm below})$.

Since $\coth\ge1$, dividing the bare error by $\sigma_1=Y\phi_1$ bounds its leading term by $k\max(h_+,h_-)/2$. For a bare jump good to a fraction $p$ of $\sigma_1$, it suffices at this order to take $h<2p/k$. The three-point reading relaxes this demand.

## Example: a depleted MoS$_2$ channel

Consider monolayer MoS$_2$ between 10 nm of HfO$_2$ ($\epsilon_t=18$) and 30 nm of SiO$_2$ ($\epsilon_b=3.9$). Positive trapped charge has mean density $3\times10^{12}\ \mathrm{cm}^{-2}$ and cosine amplitude $2\times10^{12}\ \mathrm{cm}^{-2}$, so $\sigma_0=0.03$ and $\sigma_1=0.02\ e/\mathrm{nm}^2$. The period is 40 nm, $k=0.15708\ \mathrm{nm}^{-1}$, and $X=20$ nm. The gates are at $\phi_t=-1.2$ V and $\phi_b=0$, with flat-band offsets removed. Zero sheet potential means that the conduction-band edge meets the source Fermi level.

With capacitances in $\mu\mathrm{F/cm^2}$ and charge in $\mu\mathrm{C/cm^2}$,

$$\phi_0=\frac{1.5938(-1.2)+0.48065}{1.5938+0.1151}=-0.838\ \mathrm V.$$

For the cosine, $\coth kt_t=1.090$ and $\coth kt_b=1.000$, so

$$Y=0.05526\times0.15708\,(19.63+3.90)=0.204\ e/(\mathrm{V\,nm^2}),$$

and $\phi_1=0.02/0.204=0.098$ V. The sheet potential runs from $-0.740$ V at $x=0$ to $-0.936$ V at $x=20$ nm.

The meshes have $n$ intervals in $x$ and $n$ in each layer, with $x=X(s-0.12\sin2\pi s)$ and distance from the sheet $t(e^{2s}-1)/(e^2-1)$, for equal steps of $s$ from 0 to 1. From $n=10$ to $n=80$ the largest potential error fell from 1.2 mV to 0.020 mV. Between the last two meshes the observed order was 2.00 for the potential, 2.00 for the three-point jump and 1.09 for the bare jump.

At $n=80$, $h_+=0.03962$ nm and $h_-=0.11887$ nm. The predicted bare error at $x=0$ is

$$-\tfrac12(0.05526)(0.15708)^2(0.0979)(0.713+0.464)=-7.86\times10^{-5}\ e/\mathrm{nm}^2,$$

against $-7.87\times10^{-5}$ found. The largest three-point error, $9.2\times10^{-6}$, is about nine times smaller than the largest bare error. At $x=0$ the three-point displacements are 0.8444 above and 0.0433 below, a jump of $0.8011\ \mu\mathrm{C/cm^2}$, equal to $\sigma$ at this precision.

Gauss's law was also tested without the matrix. A cubic spline was fitted to the potential in each layer, and its flux integrated around $0<x<7$ nm, $-4<z<3$ nm. The top, bottom and right-hand sides in HfO$_2$ and SiO$_2$ gave

$$0.31503-0.03210+0.03172+0.00877=0.32342\ e/\mathrm{nm}.$$

The left side is a symmetry line. The enclosed charge is $0.03(7)+0.02\sin(7k)/k=0.32345\ e/\mathrm{nm}$. The relative difference is $8\times10^{-5}$, down from $5\times10^{-3}$ at $n=10$. Unlike the sum over cells, this check responds to resolution, provided a side of the contour cuts through the varying pattern. On these meshes a box spanning the whole width, $0<x<X$, closes to rounding error even at $n=10$.

## When a fixed sheet charge is the right setting

Suppose mobile electrons of density $n(\phi)$ share the sheet. For a small modulation the charge becomes $\sigma_1-n'(\phi_0)\phi_1$, so

$$\phi_1=\frac{\sigma_1}{Y+n'(\phi_0)}.$$

For the modulation, fixed charge requires $n'\ll Y$. In the nondegenerate regime $n\propto e^{e\phi/k_BT}$, so $n'=n/(k_BT/e)$. At 300 K the condition is $n\ll0.204\times0.02585=0.0053\ e/\mathrm{nm}^2$, or $5\times10^{11}\ \mathrm{cm}^{-2}$. The mean potential responds through $C_t+C_b=0.107\ e/(\mathrm{V\,nm^2})$ instead of $Y$, which lowers the limit to about $3\times10^{11}\ \mathrm{cm}^{-2}$. The linearization needs $e\phi_1\ll k_BT$, whereas the example has $e\phi_1/k_BT=3.8$. For such a modulation the mean density is several times $n(\phi_0)$, and it is the mean density that should be compared with these limits. Unless it lies well below the lower one, use a charge that responds to the potential.

Here the channel is depleted on average. At $\phi_0+\phi_1$ plus three times the rms trap fluctuation found below, a parabolic band (mass $0.5m_e$, two valleys) holds about $10^6$ electrons per cm$^2$, and fewer than $10^8$ if the rms is raised to its bound at the peak trap density. Holes are fewer still for a 2 eV gap. These electron densities are not bounds, because the potential of point traps is strongly skewed. In random placements about 1 percent of the area lies above $\phi_0+\phi_1$ plus three times the rms, and rare clusters of traps can bind electrons. Rough one-electron estimates give an average of $10^9$ to $10^{10}\ \mathrm{cm}^{-2}$, still far below $3\times10^{11}\ \mathrm{cm}^{-2}$.

## The model beside a real device

The material values are rough typical ones, and the cosine is a probe, since real trapped charge is neither periodic nor continuous. Discreteness is the largest correction evaluated. For uncorrelated traps of density $N$, the variance is $N$ times the squared single-trap potential integrated over the plane. With $v(k)=1/Y(k)$, Parseval's theorem gives

$$\langle\delta\phi^2\rangle=N\int\frac{d^2k}{(2\pi)^2}v^2=\frac{N}{2\pi}\int_0^{k_c}k\,v(k)^2\,dk.$$

Because $v\propto1/k$ at large $k$, the integral grows logarithmically with the cutoff. Taking $k_c=2/d$ with layer thickness $d=0.65$ nm gives an rms of 0.11 V, comparable to $\phi_1$ itself. Forty random placements of 1200 traps in a 200 nm square gave the same value with the same cutoff. Doubling $k_c$ would raise it to about 0.12 V and halving it would lower it to 0.10 V. Traps at the HfO$_2$ or SiO$_2$ face of the finite layer described below need no cutoff and give 0.08 or 0.10 V at its middle. These values are for the mean trap density. The local density never exceeds $5/3$ of the mean, so for $k_c=2/d$ the local rms is at most $\sqrt{5/3}$ times larger, about 0.14 V. The smooth solution is thus an average over trap positions, not the potential at a given point.

The finite layer matters less. A slab of thickness $d$, with permittivity $\epsilon_\parallel=15$ in plane and $\epsilon_\perp=6$ out of plane and the charge at its middle, moves the mean from $-0.838$ to $-0.806$ V and the amplitude from 0.098 to 0.105 V. Two effects compete in the amplitude. Consider one side, with $D$ counted positive from the sheet towards the gate and $s$ increasing towards the sheet. In the added material $d\phi/ds=D/(\epsilon_0\epsilon_\perp)$, and Gauss's law gives $dD/ds=\epsilon_0\epsilon_\parallel k^2\phi$. Differentiating the admittance $Y_s=D/\phi$ then gives

$$\frac{dY_s}{ds}=\epsilon_0\epsilon_\parallel k^2-\frac{Y_s^2}{\epsilon_0\epsilon_\perp}.$$

In-plane polarization increases $Y_s$; the series voltage drop reduces it. On the HfO$_2$ side, in units of $\epsilon_0k^2$, the terms are 15 and $19.6^2/6=64$, so the drop wins. On the SiO$_2$ side they are 15 and 2.5. The net effect over $d/2$ on each side lowers $Y$ by about 8 percent at first order, in line with the 7 percent rise in amplitude. The result depends on where the charge sits: at the HfO$_2$ face the mid-plane mean is $-0.833$ V and the amplitude falls to 0.090 V; at the SiO$_2$ face they are $-0.808$ and 0.101 V.

The largest smooth fields are 0.53 MV/cm in HfO$_2$ and 0.43 MV/cm in SiO$_2$, against rough breakdown fields of 4 and 10 MV/cm. Fields close to individual traps are larger and are not included. A WKB estimate for HfO$_2$, with a rough 1.5 eV barrier and mass $0.2m_e$, gives a transmission near $10^{-22}$; trap-assisted leakage is outside it. Source and drain fringing, van der Waals gaps and changes of trap occupation are also left out, and their effect is not estimated here.

## Choosing the mesh and the reading

Put a mesh line on the sheet and grade the spacing smoothly within each layer. Integrate the charge over cell widths. Take gate charges from the gate rows, and the local jump from three-point derivatives. Judge resolution by refining the mesh or by an interpolated contour that cuts through the pattern, with a laterally varying charge.

For the potential in this example, ten intervals per direction and layer leave an error of 1.2 mV, below the 5 to 32 mV shift of the mean from layer thickness and far below the trap fluctuation of about 0.1 V. A finer mesh is worthwhile for verifying the solver or reading local fields; it does not repair the physical model. The numerical output below lists the errors for all four meshes.

## Numbers as computed

```
HfO2: thickness 10.0 nm, relative permittivity 18.0
SiO2: thickness 30.0 nm, relative permittivity 3.9
trap density: mean 3.00e+12, cosine part 2.00e+12 cm^-2
period 40.0 nm, wave number 0.15708 1/nm
gate potentials: top -1.20 V, bottom 0.00 V
eps0 = 0.055263 e/(V nm); 1 e/nm^2 = 16.0218 uC/cm^2
capacitances: top 1.5938, bottom 0.1151 uF/cm^2
formula: mean sheet potential -0.83790 V, amplitude 0.09793 V
solver, finest mesh: sheet potential -0.73999 V at x = 0
solver, finest mesh: sheet potential -0.93581 V at x = 20 nm
x = 0: D above 0.84440, below 0.04333, jump 0.80107, sigma 0.80109 uC/cm^2
x = 20 nm: D above 0.30980, below 0.14957, jump 0.16023, sigma 0.16022 uC/cm^2
mean gate charge: top -0.57710, bottom 0.09645 uC/cm^2
mean sheet charge 0.48065 uC/cm^2
random mesh: 24 by 27 intervals, largest/smallest spacing x 9.5, z 15.1
random mesh, uniform sheet: largest potential error 1.3e-14 V
random mesh: total charge imbalance 1.7e-14 e/nm
random mesh: Gauss error on a block of cells 4.4e-15 e/nm
graded meshes: intervals in x and per layer; largest errors of
 potential (V), 3-point jump, bare jump (e/nm^2); contour Gauss (relative)
  10  1.246e-03  5.319e-04  1.015e-03  4.91e-03
  20  3.176e-04  1.464e-04  3.900e-04  1.26e-03
  40  8.005e-05  3.680e-05  1.689e-04  3.17e-04
  80  2.007e-05  9.208e-06  7.952e-05  7.95e-05
observed orders, last two meshes: potential 1.996, 3-point jump 1.999, bare jump 1.086
finest spacings at the sheet: above 0.03962, below 0.11887 nm
bare jump error at x = 0: -7.873e-05, predicted -7.857e-05 e/nm^2
contour box: x from 0 to 7.0 nm, z from -4.0 to 3.0 nm
outward flux: top 0.315032, bottom -0.032104 e/nm
outward flux: side in HfO2 0.031722, in SiO2 0.008771 e/nm
total flux 0.323421, enclosed charge 0.323446 e/nm
monolayer slab: thickness 0.65 nm, permittivity in plane 15, out of plane 6
with slab: mean sheet potential -0.8056 V, amplitude 0.1048 V
point traps: mean spacing 5.77 nm, cutoff 3.08 1/nm
point traps: rms potential 0.1102 V, sampled 0.1102 V
carriers: mass 0.5 m_e, valleys 2, gap 2.0 eV, T 300 K, kT 25.85 meV
worst-case mobile density: electrons 1.4e+06, holes 5.1e+00 cm^-2
largest smooth field: HfO2 0.530, SiO2 0.433 MV/cm
rough breakdown field: HfO2 4, SiO2 10 MV/cm
HfO2 tunnelling: barrier 1.5 eV, mass 0.2 m_e, log10 of transmission -22.1
```
